# Frequency-Dependent Sternheimer Equations and Their Equivalence to the Sum over States: verification in Python

```python
# Result under test (Rydberg units: hbar=1, m=1/2, e^2=2; Ry, bohr, hbar/Ry).
# H0 has occupied orbitals phi_n (energy eps_n, occupation f), P = projector on them,
# Q = 1-P. Perturbation dV exp(-izt) + dV^dagger exp(i z* t), z = omega + i eta.
#   (H0 - eps_n - z ) phi_n^+ = -Q dV phi_n,  (H0 - eps_n + z*) phi_n^- = -Q dV^dagger phi_n
#   drho = f sum_n ( |phi_n^+><phi_n| + |phi_n><phi_n^-| )
# equals sum_pq (f_q-f_p) |p> dV_pq <q| / (z - eps_p + eps_q) for equal occupations, and
# with dV = Z + K drho gives alpha(z) = -2 tr(Z drho) = sum_I 4 f_I/(Omega_I^2 - z^2),
# Omega_I^2, F_I eigenpairs of w^2 + 4 w^(1/2) K w^(1/2), f_I = 2 (Z . w^(1/2) F_I)^2,
# w = eps_a - eps_i, Z = axial coordinate, K = Hartree + ALDA kernel.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, dft, tdscf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
RY_EV = pc['Rydberg constant times hc in eV'][0]
BOHR3_A3 = (pc['Bohr radius'][0] * 1e10) ** 3

def solvers(H, C, eps, z, project=True, shift=20.0):
    # uses only H and the occupied orbitals C; shift*P lifts the occupied space
    z = complex(z); one = np.eye(len(H)); P = C @ C.conj().T
    A = H + shift * P if project else H
    R = one - P if project else one
    return [(np.linalg.solve(A - (e + z) * one, R),
             np.linalg.solve(A - (e - np.conj(z)) * one, R)) for e in eps]

def orbitals(G, C, dV):
    plus = np.array([-g[0] @ (dV @ C[:, n]) for n, g in enumerate(G)]).T
    minus = np.array([-g[1] @ (dV.conj().T @ C[:, n]) for n, g in enumerate(G)]).T
    return plus, minus

def drho(C, occ, plus, minus):
    return (plus * occ) @ C.conj().T + (C * occ) @ minus.conj().T

def sum_over_states(eps, U, occ, dV, z):
    V = U.conj().T @ dV @ U
    M = np.zeros(V.shape, complex)
    for p in range(len(eps)):
        for q in range(len(eps)):
            if occ[p] != occ[q]:
                M[p, q] = (occ[q] - occ[p]) * V[p, q] / (z - eps[p] + eps[q])
    return U @ M @ U.conj().T

err = lambda a, b: np.abs(a - b).max()

# ---- six-level complex model against time propagation
rng = np.random.default_rng(1)
em = np.array([-2.0, -1.2, -0.7, 0.3, 0.9, 1.6]); zm = 0.6 + 0.5j
Um = np.linalg.qr(rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6)))[0]
Hm = (Um * em) @ Um.conj().T
Vm = 0.5 * (rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6)))
Cm = Um[:, :3]; Qm = np.eye(6) - Cm @ Cm.conj().T

def propagate(amp, t0=-40.0):
    def rhs(t, y):
        W = amp * Vm * np.exp(-1j * zm * t)
        return (-1j * (Hm + W + W.conj().T) @ y.reshape(6, 3)).ravel()
    y0 = (Cm * np.exp(-1j * em[:3] * t0)).ravel()
    s = solve_ivp(rhs, (t0, 0.0), y0, method='DOP853', rtol=1e-11, atol=1e-13)
    return s.y[:, -1].reshape(6, 3)

lam = 1e-4
d_re = (propagate(lam) - propagate(-lam)) / (2 * lam)            # plus + minus
d_im = (propagate(1j * lam) - propagate(-1j * lam)) / (2 * lam)  # i(plus - minus)
tp, tm = (d_re - 1j * d_im) / 2, (d_re + 1j * d_im) / 2
up, um = orbitals(solvers(Hm, Cm, em[:3], zm, project=False), Cm, Vm)
pp, pm = orbitals(solvers(Hm, Cm, em[:3], zm), Cm, Vm)
e1 = max(err(tp, up), err(tm, um)); e2 = max(err(Qm @ tp, pp), err(Qm @ tm, pm))
assert e1 < 1e-5 and e2 < 1e-5
orb_diff = err(up, pp); assert orb_diff > 0.05
occ = np.ones(3); sos = sum_over_states(em, Um, np.r_[occ, 0, 0, 0], Vm, zm)
e3 = err(drho(Cm, occ, pp, pm), sos); e4 = err(drho(Cm, occ, tp, tm), sos)
assert e3 < 1e-12 and e4 < 1e-5
no_minus = err(drho(Cm, occ, pp, 0 * pm), sos); assert no_minus > 0.02
frac = np.array([1.0, 1.0, 0.4]); sosf = sum_over_states(em, Um, np.r_[frac, 0, 0, 0], Vm, zm)
e5 = err(drho(Cm, frac, tp, tm), sosf); fail = err(drho(Cm, frac, pp, pm), sosf)
assert e5 < 1e-5 and fail > 0.02
print("model energies (Ry):", em, " z (Ry):", zm)
print(f"model: propagated vs unprojected / projected orbitals: {e1:.1e} / {e2:.1e} 1/Ry*Ry")
print(f"model: drho projected vs SOS {e3:.1e}, propagated vs SOS {e4:.1e}")
print(f"model: max plus-orbital change due to Q {orb_diff:.4f}; drho error without minus {no_minus:.4f}")
print(f"model occ 1,1,0.4: propagated vs SOS {e5:.1e}, projected vs SOS {fail:.4f}")

# ---- LiH, LDA/cc-pVDZ
R_bond = 3.0
mol = gto.M(atom=[['Li', (0, 0, 0)], ['H', (0, 0, R_bond)]], unit='Bohr',
            basis='cc-pvdz', verbose=0)
XC = 'lda,vwn'
mf = dft.RKS(mol); mf.xc = XC; mf.grids.atom_grid = (40, 110)
mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-9; mf.max_cycle = 100; mf.kernel()
N = mol.nao; nocc = mol.nelectron // 2
sv, su = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = (su / np.sqrt(sv)) @ su.T; Xinv = (su * np.sqrt(sv)) @ su.T
z_ao = mol.intor('int1e_r')[2]; Z = X @ z_ao @ X
hcore_ao = mf.get_hcore(); hcore = 2 * X @ hcore_ao @ X
eri = 2 * np.einsum('pqrs,pa,qb,rc,sd->abcd', mol.intor('int2e'), X, X, X, X,
                    optimize=True).reshape(N * N, N * N)
phi = mol.eval_gto('GTOval_sph', mf.grids.coords) @ X; wts = mf.grids.weights
density = lambda D: ((phi @ D) * phi).sum(1)

def fock(D):
    Dr = np.ascontiguousarray(D.real)
    vxc = np.ravel(libxc.eval_xc(XC, density(Dr), spin=0, deriv=1)[1][0])
    return hcore + (eri @ Dr.ravel()).reshape(N, N) + 2 * phi.T @ (phi * (wts * vxc)[:, None])

H0 = fock(Xinv @ mf.make_rdm1() @ Xinv); H0 = (H0 + H0.T) / 2
eps, U = np.linalg.eigh(H0); Co, Cv = U[:, :nocc], U[:, nocc:]; eo = eps[:nocc]
assert err(eps, 2 * mf.mo_energy) < 1e-5
D0 = 2 * Co @ Co.T; scf_residual = H0 - fock(D0); assert np.abs(scf_residual).max() < 1e-6
fxc = np.ravel(libxc.eval_xc(XC, density(D0), spin=0, deriv=2)[2][0])
pair = (phi[:, :, None] * phi[:, None, :]).reshape(-1, N * N)
K = eri + 2 * pair.T @ (pair * (wts * fxc)[:, None])
f2 = 2.0 * np.ones(nocc); occ_all = np.r_[f2, np.zeros(N - nocc)]
alpha_of = lambda dD: -2 * np.trace(Z @ dD)

def self_consistent(z):
    G = solvers(H0, Co, eo, z)
    units = np.eye(N * N).reshape(-1, N, N)
    resp = np.array([drho(Co, f2, *orbitals(G, Co, E)).ravel() for E in units]).T
    dV = np.linalg.solve(np.eye(N * N) - K @ resp, Z.ravel()).reshape(N, N)
    p, m = orbitals(G, Co, dV)
    return alpha_of(drho(Co, f2, p, m)), dV, p, m

T = np.einsum('pi,qa->iapq', Co, Cv).reshape(-1, N * N)
w = (eps[None, nocc:] - eo[:, None]).ravel(); sw = np.sqrt(w)
om2, Fv = np.linalg.eigh(np.diag(w**2) + 4 * sw[:, None] * (T @ K @ T.T) * sw[None, :])
Om = np.sqrt(om2); osc = 2 * ((T @ Z.ravel() * sw) @ Fv) ** 2
casida = lambda z: np.sum(4 * osc / (om2 - z**2))
gap = eps[nocc] - eps[nocc - 1]; w21 = eo[1] - eo[0]
print(f"LiH R = {R_bond} bohr, basis size {N}, grid points {len(wts)}, shift s = 20 Ry")
print(f"eps1 {eo[0]:.5f} eps2 {eo[1]:.5f} eps_LUMO {eps[nocc]:.5f} Ry")
print(f"KS gap {gap:.5f} Ry = {gap*RY_EV:.4f} eV; eps2-eps1 {w21:.5f} Ry")

zc = 0.2 + 0.4j; res = {}
for z in (0.0, 0.1, zc):
    bare = drho(Co, f2, *orbitals(solvers(H0, Co, eo, z), Co, Z))
    bsos = sum_over_states(eps, U, occ_all, Z, z)
    assert err(bare, bsos) < 1e-9
    assert err(bare, drho(Co, f2, *orbitals(solvers(H0, Co, eo, z, shift=50.0), Co, Z))) < 1e-9
    a, dV, p, m = self_consistent(z); res[z] = (a, dV, p, m)
    assert abs(a - casida(z)) < 1e-8 * abs(a)
    assert err(m.conj(), orbitals(solvers(H0, Co, eo, -z), Co, dV)[0]) < 1e-8
    print(f"z = {z} Ry: alpha0 Sternheimer {alpha_of(bare):.5f} SOS {alpha_of(bsos):.5f} bohr^3")
    print(f"z = {z} Ry: alpha  Sternheimer {a:.5f} Casida {casida(z):.5f} bohr^3")
for z in (0.0, 0.1):
    print(f"alpha({z} Ry = {z*RY_EV:.4f} eV) = {res[z][0].real*BOHR3_A3:.4f} Angstrom^3")

a, dV, p, m = res[0.1]; total = 0.0
for n in range(nocc):
    cp = (-4 * Co[:, n] @ Z @ p[:, n]).real; cm = (-4 * m[:, n].conj() @ Z @ Co[:, n]).real
    total += cp + cm
    print(f"omega 0.1 Ry, orbital {n+1}: plus part {cp:.5f}, minus part {cm:.5f} bohr^3")
assert abs(total - a.real) < 1e-9

# unprojected bare equations: occupied pieces are nonzero and cancel
up, um = orbitals(solvers(H0, Co, eo, 0.1, project=False), Co, Z)
assert err(drho(Co, f2, up, um), sum_over_states(eps, U, occ_all, Z, 0.1)) < 1e-8
Zo = Co.T @ Z @ Co; cpl, cmi = (Co.T @ up).real, (Co.T @ um).real
o1 = -4 * Zo[0, 1] * (cpl[1, 0] + cmi[1, 0]); o2 = -4 * Zo[1, 0] * (cpl[0, 1] + cmi[0, 1])
assert abs(o1) > 1e-4 and abs(o1 + o2) < 1e-9
assert abs(cpl[1, 1]) > 1 and abs(cpl[1, 1] + cmi[1, 1]) < 1e-8
print(f"|<1|Z|2>| = {abs(Zo[0,1]):.5f} bohr, <2|Z|2> = {Zo[1,1]:.5f} bohr")
print(f"unprojected, 0.1 Ry: piece 1->2 {o1:.6f}, piece 2->1 {o2:.6f} bohr^3")
print(f"unprojected, 0.1 Ry: <2|chi2+> {cpl[1,1]:.4f}, <2|chi2-> {cmi[1,1]:.4f} bohr/Ry")
smin = lambda A: np.linalg.svd(A, compute_uv=False)[-1]
s_un = smin(H0 - (eo[0] + w21) * np.eye(N))
s_pr = smin(H0 + 20 * Co @ Co.T - (eo[0] + w21) * np.eye(N))
assert s_un < 1e-10 and abs(s_pr - gap) < 1e-10
print(f"omega=eps2-eps1, n=1,+: smallest singular value {s_un:.1e} -> {s_pr:.5f} Ry with sP")

# static finite field, F = eE in Ry/bohr
F = 4e-4; zexp = []
for sgn in (1, -1):
    m2 = dft.RKS(mol); m2.xc = XC; m2.grids = mf.grids
    m2.get_hcore = lambda *args, s=sgn: hcore_ao + 0.5 * s * F * z_ao
    m2.conv_tol = 1e-12; m2.conv_tol_grad = 1e-9; m2.max_cycle = 100
    m2.kernel(dm0=mf.make_rdm1()); zexp.append(np.sum(m2.make_rdm1() * z_ao))
a_ff = -2 * (zexp[0] - zexp[1]) / (2 * F)
assert abs(a_ff - res[0.0][0].real) < 3e-4 * a_ff   # cubic field term and SCF noise
print(f"finite field F = {F} Ry/bohr: alpha(0) = {a_ff:.4f} bohr^3")

# nonlinear real-time TDKS, drive F Z (exp(-izt)+c.c.); the tiny SCF residual is added
# so that the unperturbed state is exactly stationary
Frt, dt, nstep = 1e-5, 0.125, 280
def dDdt(t, D):
    H = fock(D) + scf_residual + 2 * Frt * np.real(np.exp(-1j * zc * t)) * Z
    return -1j * (H @ D - D @ H)
D = D0.astype(complex); ts, sig = [], []
for k in range(nstep):
    t = -dt * (nstep - k)
    k1 = dDdt(t, D); k2 = dDdt(t + dt / 2, D + dt / 2 * k1)
    k3 = dDdt(t + dt / 2, D + dt / 2 * k2); k4 = dDdt(t + dt, D + dt * k3)
    D = D + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    if t + dt > -5.0:
        ts.append(t + dt); sig.append(-2 * np.trace(Z @ (D - D0)).real / Frt)
ph = np.exp(-1j * zc * np.array(ts)); sig = np.array(sig)
assert err(sig, 2 * np.real(res[zc][0] * ph)) < 1e-3 * np.abs(sig).max()
c = np.linalg.lstsq(np.c_[2 * ph.real, -2 * ph.imag], sig, rcond=None)[0]
a_rt = c[0] + 1j * c[1]
assert abs(a_rt - res[zc][0]) < 1e-3 * abs(a_rt)    # second-order field term, time step
print(f"real time F = {Frt} Ry/bohr, dt = {dt}, start t = {-dt*nstep} hbar/Ry")
print(f"real time alpha(z = {zc} Ry) = {a_rt:.4f} bohr^3")

# first pole: residue of the Sternheimer alpha, and an external TDDFT solver
wn = Om[0] - 1e-6
residue = (om2[0] - wn**2) * self_consistent(wn)[0].real / 4
assert osc[0] > 1e-2 and abs(residue - osc[0]) < 1e-4
td = mf.TDDFT(); td.nstates = 3; td.conv_tol = 1e-7; td.kernel()
om_td = 2 * td.e[0]; f_td = 3 * td.oscillator_strength()[0]
assert abs(om_td - Om[0]) < 1e-5 and abs(f_td - osc[0]) < 1e-3
print(f"Omega_1 = {Om[0]:.5f} Ry = {Om[0]*RY_EV:.4f} eV; pyscf TDDFT {om_td:.5f} Ry")
print(f"f_1 (axial) Casida {osc[0]:.5f}, Sternheimer residue {residue:.5f}, pyscf {f_td:.5f}")
print(f"share of pole 1 in alpha(0.1 Ry): {4*osc[0]/(om2[0]-0.01):.4f} bohr^3")
print(f"1 Ry = {RY_EV:.6f} eV, 1 bohr^3 = {BOHR3_A3:.6f} Angstrom^3")
print("OK")
```

It prints:

```
model energies (Ry): [-2.  -1.2 -0.7  0.3  0.9  1.6]  z (Ry): (0.6+0.5j)
model: propagated vs unprojected / projected orbitals: 5.1e-08 / 2.4e-08 1/Ry*Ry
model: drho projected vs SOS 5.0e-16, propagated vs SOS 3.2e-08
model: max plus-orbital change due to Q 1.4168; drho error without minus 0.2472
model occ 1,1,0.4: propagated vs SOS 3.0e-08, projected vs SOS 0.4620
LiH R = 3.0 bohr, basis size 19, grid points 6512, shift s = 20 Ry
eps1 -3.65485 eps2 -0.32307 eps_LUMO -0.10767 Ry
KS gap 0.21540 Ry = 2.9307 eV; eps2-eps1 3.33179 Ry
z = 0.0 Ry: alpha0 Sternheimer 33.30346-0.00000j SOS 33.30346-0.00000j bohr^3
z = 0.0 Ry: alpha  Sternheimer 26.64596-0.00000j Casida 26.64596 bohr^3
z = 0.1 Ry: alpha0 Sternheimer 39.49847-0.00000j SOS 39.49847-0.00000j bohr^3
z = 0.1 Ry: alpha  Sternheimer 30.78842-0.00000j Casida 30.78842 bohr^3
z = (0.2+0.4j) Ry: alpha0 Sternheimer 11.65913+5.31223j SOS 11.65913+5.31223j bohr^3
z = (0.2+0.4j) Ry: alpha  Sternheimer 10.32623+4.32424j Casida 10.32623+4.32424j bohr^3
alpha(0.0 Ry = 0.0000 eV) = 3.9485 Angstrom^3
alpha(0.1 Ry = 1.3606 eV) = 4.5624 Angstrom^3
omega 0.1 Ry, orbital 1: plus part 0.04521, minus part 0.04291 bohr^3
omega 0.1 Ry, orbital 2: plus part 21.12568, minus part 9.57462 bohr^3
|<1|Z|2>| = 0.09530 bohr, <2|Z|2> = 2.58969 bohr
unprojected, 0.1 Ry: piece 1->2 0.021826, piece 2->1 -0.021826 bohr^3
unprojected, 0.1 Ry: <2|chi2+> 25.8969, <2|chi2-> -25.8969 bohr/Ry
omega=eps2-eps1, n=1,+: smallest singular value 2.6e-16 -> 0.21540 Ry with sP
finite field F = 0.0004 Ry/bohr: alpha(0) = 26.6474 bohr^3
real time F = 1e-05 Ry/bohr, dt = 0.125, start t = -35.0 hbar/Ry
real time alpha(z = (0.2+0.4j) Ry) = 10.3262+4.3242j bohr^3
Omega_1 = 0.22865 Ry = 3.1110 eV; pyscf TDDFT 0.22865 Ry
f_1 (axial) Casida 0.21715, Sternheimer residue 0.21715, pyscf 0.21715
share of pole 1 in alpha(0.1 Ry): 20.5429 bohr^3
1 Ry = 13.605693 eV, 1 bohr^3 = 0.148185 Angstrom^3
OK
```
